# Resolution limit of the alternating phase-shifting grating

An alternating phase-shifting mask gives neighbouring openings opposite phase. For a grating of printed pitch $p$, exposed at wavelength $\lambda$ through a lens of numerical aperture $\mathrm{NA}$ with source filling $\sigma$, two pitches follow:

$$
p_{\min}=\frac{\lambda}{2\,\mathrm{NA}},\qquad
p_{\text{full}}=\frac{\lambda}{2\,\mathrm{NA}\,(1-\sigma)} .
$$

Below $p_{\min}$ the image has no modulation. From $p_{\text{full}}$ upwards, both first diffraction orders pass the lens for every point of the source. The derivation also gives the contrast between the two pitches.

## Premises and conventions

1. **Lengths.** All lengths are on wafer scale: mask dimensions are divided by the reduction ratio of the lens. The lines run along $y$ and the pitch is measured along $x$.
2. **Mask.** The mask is thin. Its transmission $t(x)$ multiplies the incident field and is the same for every illumination direction. Openings of width $b$, with $0<b<p$, repeat at distance $p$. They transmit $+1$ and $-1$ in turn, and the mask is opaque between them.
3. **Source.** The source is a uniform disc of mutually incoherent points. Each point sends a plane wave of unit amplitude to the mask. The transverse direction cosines of that wave, divided by $\mathrm{NA}$, form the vector $\mathbf q=(q_x,q_y)$, with $|\mathbf q|\le\sigma$ and $0<\sigma<1$.
4. **Lens.** The pupil in the same normalised coordinates is the unit disc, edge included. A plane wave inside it passes with unit amplitude and no added phase; a plane wave outside it is blocked. The image is in focus and free of aberrations.
5. **Field.** The field is a scalar, and the image is the intensity in air.

## Step 1: The orders of the mask

Since the sign alternates, the transmission repeats after two printed pitches:

$$
t(x+p)=-t(x),\qquad t(x+2p)=t(x).
$$

The mask period is therefore $2p$, and the Fourier series is

$$
t(x)=\sum_m c_m\,e^{i\pi m x/p},\qquad
c_m=\frac{1}{2p}\int_{\text{period}}t(x)\,e^{-i\pi m x/p}\,dx .
$$

Place the origin at the centre of a positive opening. The next opening, centred at $x=p$, is negative. For $m\neq0$ the positive opening contributes

$$
\frac{1}{2p}\int_{-b/2}^{b/2}e^{-i\pi m x/p}\,dx
=\frac{1}{\pi m}\sin\frac{\pi m b}{2p}.
$$

The negative opening contributes the same expression times $-e^{-i\pi m}=-(-1)^m$. The sum is

$$
c_m=\frac{1-(-1)^m}{\pi m}\,\sin\frac{\pi m b}{2p}.
$$

For $m=0$ the two openings have equal areas and opposite signs, so $c_0=0$. All other even orders vanish through the factor $1-(-1)^m$. The first orders have equal amplitudes,

$$
c_1=c_{-1}=\frac{2}{\pi}\sin\frac{\pi b}{2p},
$$

which are positive for $0<b<p$.

## Step 2: Where the orders meet the pupil

The factor $e^{i\pi m x/p}$ has spatial frequency $m/(2p)$. It changes the direction cosine along $x$ by $m\lambda/(2p)$. Dividing by $\mathrm{NA}$ gives the normalised shift per unit of $m$:

$$
a=\frac{\lambda}{2p\,\mathrm{NA}} .
$$

With $\mathbf e$ the unit vector along $x$, order $m$ from source point $\mathbf q$ arrives at $\mathbf q+m a\,\mathbf e$. It passes if

$$
|\mathbf q+m a\,\mathbf e|\le1 .
$$

Because $m$ is odd, neighbouring orders lie $2a$ apart.

## Step 3: The cut-off pitch

The intensity from one source point varies with $x$ only if at least two of its orders pass, since a single plane wave has uniform intensity. Different source points add in intensity, so they create no further interference terms.

Two points of the unit disc are at most a distance 2 apart. Two different orders are at least $2a$ apart. Modulation therefore requires

$$
2a\le2\quad\Longleftrightarrow\quad p\ge\frac{\lambda}{2\,\mathrm{NA}}=p_{\min}.
$$

This necessary condition does not contain $\sigma$.

At equality, the two orders must lie at opposite ends of the pupil diameter along $x$. Their midpoint is then the pupil centre. The midpoint of orders $m$ and $m+2$ is $\mathbf q+(m+1)a\,\mathbf e$, with $a=1$ and $m+1$ even. Since $|\mathbf q|\le\sigma<1$, it can be zero only for $m=-1$ and $\mathbf q=0$. That single point has no area in an extended source, so the modulation at $p=p_{\min}$ is zero. A single source point on the axis, by contrast, sends both first orders through the pupil edge at this pitch.

For $a<1$, every source point with $|\mathbf q|\le1-a$ passes both first orders, because $|\mathbf q\pm a\mathbf e|\le|\mathbf q|+a\le1$. These points cover a finite area. Interference of the two first orders thus begins as soon as $p$ exceeds $p_{\min}$.

## Step 4: Both first orders from the whole source

The condition is now

$$
|\mathbf q+a\mathbf e|\le1\quad\text{and}\quad|\mathbf q-a\mathbf e|\le1
\qquad\text{for all }|\mathbf q|\le\sigma .
$$

**Sufficient.** If $a+\sigma\le1$, the triangle inequality gives $|\mathbf q\pm a\mathbf e|\le\sigma+a\le1$ for every source point.

**Necessary.** The source point $\mathbf q=\sigma\mathbf e$ sends its order $+1$ to the distance $\sigma+a$ from the pupil centre. This order passes only if $\sigma+a\le1$.

Hence the condition is equivalent to

$$
\frac{\lambda}{2p\,\mathrm{NA}}\le1-\sigma
\quad\Longleftrightarrow\quad
p\ge\frac{\lambda}{2\,\mathrm{NA}\,(1-\sigma)}=p_{\text{full}} .
$$

## Step 5: The image between the two limits

From here on, let $\sigma<1/2$. For $p\le p_{\text{full}}$ we have $a\ge1-\sigma$. An order with $|m|\ge3$ then lies at a distance from the pupil centre of at least

$$
3a-\sigma\ge3-4\sigma>1 .
$$

It is blocked for every source point, and the image consists of the first orders alone.

If both first orders pass, their common factor from the tilt of the illumination has modulus 1 and drops out of the intensity:

$$
c_1^2\left|e^{i\pi x/p}+e^{-i\pi x/p}\right|^2
=2c_1^2\left(1+\cos\frac{2\pi x}{p}\right).
$$

Its period is $p$, half the mask period. If one first order passes, the intensity is $c_1^2$ and uniform.

Let $u$ be the share of the source area for which order $+1$ passes. By mirror symmetry it is also the share for order $-1$. Let $w$ be the share for which both pass. Each order contributes $u c_1^2$ to the uniform part, and their interference contributes $2w c_1^2\cos(2\pi x/p)$. The source average is

$$
I(x)=2c_1^2\left(u+w\cos\frac{2\pi x}{p}\right),
\qquad
V=\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}=\frac{w}{u}.
$$

The contrast $V$ does not depend on the opening width $b$.

At $p=p_{\text{full}}$ both shares are 1, so $V=1$. For $p_{\min}<p<p_{\text{full}}$, source points near $\sigma\mathbf e$ lose order $+1$ but keep order $-1$. They cover a finite area, so $w<u$ and $V<1$. The pitch $p_{\text{full}}$ is thus the smallest one with full contrast.

## Step 6: Contrast in closed form

Let $f=1-u$ be the share of the source that loses order $+1$. Suppose a point lost both first orders. Adding the inequalities $|\mathbf q+a\mathbf e|^2>1$ and $|\mathbf q-a\mathbf e|^2>1$ would give $|\mathbf q|^2+a^2>1$. This is impossible if $\sigma^2+a^2\le1$. In the range

$$
1-\sigma<a\le\sqrt{1-\sigma^2}
$$

the two lost regions therefore do not overlap, and

$$
u=1-f,\qquad w=1-2f,\qquad V=\frac{1-2f}{1-f}.
$$

To find $f$, intersect the source edge $q_x^2+q_y^2=\sigma^2$ with the passing limit $(q_x+a)^2+q_y^2=1$. Subtraction gives the common chord at

$$
q_x=x_0=\frac{1-\sigma^2-a^2}{2a},
\qquad h=\sqrt{\sigma^2-x_0^2},
$$

where $h$ is half the chord length.

To the left of the chord, every source point passes, since $(q_x+a)^2+q_y^2\le\sigma^2+a^2+2ax_0=1$. To the right, every point inside the passing limit belongs to the source, since $q_x^2+q_y^2\le1-a^2-2ax_0=\sigma^2$. The lost region is therefore the source segment to the right of the chord minus the segment of the passing disc to the right of the same chord.

A segment of a disc of radius $r$, cut at distance $d$ from its centre, has area $r^2\arccos(d/r)-d\sqrt{r^2-d^2}$. For the source, $r=\sigma$ and $d=x_0$. For the passing disc, whose centre is at $-a\mathbf e$, $r=1$ and $d=x_0+a$. Both segments have the half-chord $h$. Their difference, divided by the source area $\pi\sigma^2$, is

$$
f=\frac{\sigma^2\arccos(x_0/\sigma)-\arccos(x_0+a)+a h}{\pi\sigma^2}.
$$

At $a=1-\sigma$ the chord shrinks to a point: $x_0=\sigma$ and $h=0$. Then $f=0$ and $V=1$, in agreement with Step 5.

## Numerical illustration: a dry ArF scanner

Take $\lambda=$ 193 nm, $\mathrm{NA}=$ 0.93 and $\sigma=$ 0.3. The two limits are

$$
p_{\min}=103.8\ \text{nm},\qquad
p_{\text{full}}=148.2\ \text{nm}.
$$

The corresponding half-pitches are 51.9 nm and 74.1 nm. The mask periods on wafer scale are 207.5 nm and 296.5 nm.

Now choose a printed pitch of 120 nm, which lies between the limits. The quantities of Step 6 are:

| Quantity | Value |
|---|---|
| Normalised order shift $a$ | 0.8647 |
| Chord position $x_0$ | 0.0938 |
| Half-chord $h$ | 0.285 |
| Source share $f$ losing order $+1$ | 0.248 |
| Source share $w$ passing both first orders | 0.504 |
| Contrast $V$ | 0.670 |

Here $a^2+\sigma^2=$ 0.838, which is below 1, so the closed form applies. The intensity minimum follows from $u-w=f$ and $u+w=2-3f$:

$$
\frac{I_{\min}}{I_{\max}}=\frac{f}{2-3f}=0.198.
$$

At this pitch the grating is modulated, but the source points that pass one first order fill its dark lines with uniform light. With the same source and lens, both first orders pass from every source point once the pitch reaches 148.2 nm.